# Likelihood-Ratio Sensitivity of Mean Coverage in Kinetic Monte Carlo

## What dimensions and normalization fix

Coverage is a pure number and a rate constant $k_j$ is an inverse time, so the sensitivity $\partial\langle\theta\rangle/\partial k_j$ is a time. Multiplied by $k_j$ it becomes the dimensionless quantity

$$S_j=\frac{\partial\langle\theta(t)\rangle}{\partial\ln k_j}.$$

If $S_j$ is to be an average of coverage times a weight recorded along unperturbed trajectories, the weight must be dimensionless too. Two such records belong to process $j$: the number $N_j$ of its events up to time $t$, and its integrated propensity

$$I_j=\int_0^t a_j(X(s))\,ds .$$

Here $X(s)$ is the lattice configuration, and $a_j(x)\,ds$ is the probability that process $j$ fires during $ds$ in configuration $x$. By this definition $\langle N_j\rangle=\langle I_j\rangle$.

Try the linear weight $c\,(N_j-bI_j)$. Replacing $\theta$ by the constant 1 must give zero sensitivity, because total probability stays 1. Hence $b=1$. The factor $c$ follows from a process of constant propensity $k$ with its own count as observable. There $\langle N\rangle=kt$, so $\partial\langle N\rangle/\partial\ln k=kt$, while $\langle N\,c(N-kt)\rangle=c\,\mathrm{Var}(N)=c\,kt$. Hence $c=1$, and the candidate is

$$S_j=\langle\theta(t)\,M_j\rangle,\qquad M_j=N_j-I_j. \tag{1}$$

The argument fixes the form if a linear weight works at all. That it does work is shown below in two ways.

The dimensions also give a sum rule. With a fixed starting configuration, $\langle\theta\rangle$ depends on the rate constants and time through the products $k_rt$, so

$$\sum_j S_j=t\,\frac{d\langle\theta\rangle}{dt}. \tag{2}$$

In a steady state the logarithmic sensitivities therefore sum to zero.

**Assumptions.** The lattice is finite, and $a_r(x)=k_rh_r(x)$, where $h_r$ contains no rate constant. The starting configuration does not depend on $k_j$. The other rate constants are held fixed, and $k_j>0$.

## First derivation: the probability of a path

Let a trajectory have events $r_1,\dots,r_n$ at times $t_1<\dots<t_n$, with $t_0=0$ and configurations $x_0,\dots,x_n$. Let $a_0=\sum_ra_r$. The waiting time in $x_{i-1}$ has density $a_0e^{-a_0(t_i-t_{i-1})}$, and event $r_i$ is then chosen with probability $a_{r_i}/a_0$. In the product $a_0$ cancels. After the last event nothing happens until $t$, which contributes a survival factor. The path density is

$$P=\left[\prod_{i=1}^{n}a_{r_i}(x_{i-1})\,e^{-a_0(x_{i-1})(t_i-t_{i-1})}\right]e^{-a_0(x_n)(t-t_n)}
=\left[\prod_{i=1}^{n}a_{r_i}(x_{i-1})\right]e^{-\int_0^ta_0\,ds}.$$

Replace $k_j$ by $(1+\delta)k_j$. Each event of process $j$ gains a factor $1+\delta$, and the exponent gains $-\delta I_j$. The ratio of new to old density is

$$L_\delta=(1+\delta)^{N_j}e^{-\delta I_j},\qquad \langle\theta\rangle_\delta=\langle\theta L_\delta\rangle. \tag{3}$$

This holds for a finite change, with the average on the right taken over the old trajectories. Differentiation gives

$$\frac{dL_\delta}{d\delta}=L_\delta\left(\frac{N_j}{1+\delta}-I_j\right)\;\longrightarrow\;N_j-I_j\quad(\delta\to0).$$

Since $d/d\delta$ at $\delta=0$ equals $k_j\,\partial/\partial k_j$, equation (1) follows once derivative and average may be exchanged. Let $\Lambda$ be the largest value of $a_j$ on the lattice. For $|\delta|\le\tfrac12$,

$$\left|\frac{dL_\delta}{d\delta}\right|\le\left(\tfrac32\right)^{N_j}e^{\Lambda t/2}\,(2N_j+\Lambda t).$$

The events of process $j$ can be generated by proposing events at rate $\Lambda$ and accepting each with probability $a_j/\Lambda$. So $N_j$ never exceeds a Poisson variable of mean $\Lambda t$, and the right-hand side has a finite average. As $0\le\theta\le1$, dominated convergence permits the exchange.

The survival factor shows that $I_j$ must include the last, unfinished waiting time. Without it the weight becomes $M_j+a_j(x_n)(t-t_n)$. The added term is never negative, and it is correlated with the coverage.

Because $\langle M_j\rangle=0$, any constant may be subtracted from the coverage: $S_j=\langle(\theta-c)M_j\rangle$. Thus $S_j$ is the covariance of $\theta$ and $M_j$, and the sample covariance with divisor $n_{\rm traj}-1$ estimates it without bias.

## Second derivation: the master equation

Let $p(x,t)$ be the probability of configuration $x$, written as a row vector, with $dp/dt=pQ$. The matrix $Q$ is linear in every rate constant. Define

$$B_j=k_j\frac{\partial Q}{\partial k_j}=J_j-A_j,$$

where $J_j$ contains the jump rates of process $j$ and $A_j$ is diagonal with entries $a_j(x)$. Each row of $B_j$ sums to zero. Differentiating the master equation, the derivative $g=\partial p/\partial\ln k_j$ obeys

$$\frac{dg}{dt}=gQ+pB_j,\qquad g(0)=0. \tag{4}$$

To solve it, note that $\frac{d}{ds}\left[g(s)e^{Q(t-s)}\right]=(g'-gQ)e^{Q(t-s)}=p(s)B_je^{Q(t-s)}$. Integrating from 0 to $t$ and multiplying by the column vector $\theta$ gives

$$S_j=\int_0^tp(s)\,B_j\,e^{Q(t-s)}\theta\,ds. \tag{5}$$

A changed rate at time $s$ alters the configuration, and the alteration is carried forward to $t$.

Now define the score-weighted distribution $g_1(x,t)=\langle M_j\,\mathbf 1[X(t)=x]\rangle$. During $dt$ three things happen to it:

- Jumps of all kinds carry the accumulated score along, which gives $g_1Q\,dt$.
- Each jump of process $j$ adds 1 to the score, which gives $pJ_j\,dt$.
- The integral lowers the score by $a_j\,dt$, which gives $-pA_j\,dt$.

Therefore $dg_1/dt=g_1Q+pB_j$ with $g_1(0)=0$. This is equation (4), whose solution is unique, so $g_1=\partial p/\partial\ln k_j$. Multiplying by $\theta(x)$ and summing over $x$ gives equation (1) again.

### Noise

The same bookkeeping gives $g_2(x,t)=\langle M_j^2\,\mathbf 1[X(t)=x]\rangle$. A jump of process $j$ changes $M_j^2$ by $2M_j+1$, and the integral changes it by $-2M_ja_j\,dt$. Hence

$$\frac{dg_2}{dt}=g_2Q+2g_1B_j+pJ_j. \tag{6}$$

Summing over configurations removes the first two terms, because the rows of $Q$ and $B_j$ sum to zero. What remains is $d\langle M_j^2\rangle/dt=\langle a_j\rangle$, so $\langle M_j^2\rangle=\langle I_j\rangle$.

Suppose that every configuration can be reached from every other, so that $p$ tends to a steady distribution $\pi$ with mean coverage $m$ and mean propensity $\bar a_j$. Then $g_1$ tends to a constant vector, and the source in (6) becomes constant with total $\bar a_j$. The dynamics damps every part of $g_2$ except the one along $\pi$, so $g_2=\bar a_jt\,\pi+O(1)$. The variance of one centred sample becomes

$$\mathrm{Var}[(\theta-m)M_j]=\mathrm{Var}_\pi(\theta)\,\bar a_j\,t+O(1). \tag{7}$$

The sensitivity settles to a constant while its noise keeps growing.

At finite time the best constant is not quite the mean. The variance of $(\theta-c)M_j$ depends on $c$ through $-2c\langle\theta M_j^2\rangle+c^2\langle M_j^2\rangle$, which is smallest at $c^*=\langle\theta M_j^2\rangle/\langle M_j^2\rangle$.

### A finite window

If only the score gathered during the last $\tau$ seconds is kept, equation (4) starts from zero at $t-\tau$, and the integral (5) runs from $t-\tau$ to $t$. The resulting error is

$$-\int_0^{t-\tau}p(s)B_je^{Q(t-s)}\theta\,ds .$$

For large $t-s$ the vector $e^{Q(t-s)}\theta$ approaches $m$ times the vector of ones, which $B_j$ maps to zero. The error therefore decays exponentially with $\tau$, while the noise no longer grows with $t$.

## Two limits

**Short times.** Take a ring of $L$ sites, initially bare. O$_2$ fills an empty neighbour pair at rate $k_a$, and each adsorbed O leaves at rate $k_d$. To leading order one adsorption occurs, with probability density $Lk_a$ at time $s$. For the desorption score, two kinds of path matter:

- No desorption follows. Then $\theta=2/L$ and $M_d=-2k_d(t-s)$. The contribution is $\int_0^tLk_a\,\frac2L\,[-2k_d(t-s)]\,ds=-2k_ak_dt^2$.
- One desorption follows, with probability $2k_d(t-s)$. Then $\theta=1/L$ and $M_d\approx1$. The contribution is $\int_0^tLk_a\,2k_d(t-s)\,\frac1L\,ds=+k_ak_dt^2$.

The sum is $-k_ak_dt^2$. Directly, $d\langle\theta\rangle/dt\approx2k_a-k_d\langle\theta\rangle$ puts the term $-k_ak_dt^2$ into $\langle\theta\rangle$, whose derivative with respect to $\ln k_d$ is the same. Paths with and without the event are both needed.

**A rare process.** As $k_j\to0$ at fixed $t$, $S_j$ falls as $k_j$ if the derivative at $k_j=0$ is not zero, while the spread of $M_j$ falls as $\sqrt{k_j}$. The number of trajectories needed for a given relative error then grows as $1/k_j$. At $k_j=0$ no sampled path contains the event. The estimate of $S_j$ is then zero, which is correct, but the derivative $\partial\langle\theta\rangle/\partial k_j$, which need not vanish, can no longer be obtained from it.

## Example: oxygen on hot silicon

In active oxidation, oxygen removes silicon as volatile SiO instead of building an oxide film. The ring model is used with $L=8$, $2\times10^{-6}$ Torr of O$_2$, a surface at 1100 K and an initial sticking probability of 0.1. SiO desorption has a barrier of 3.3 eV and a prefactor of $10^{15}$ s$^{-1}$. The silicon atom below is taken to replace the one lost. With a flux of $7.171\times10^{14}$ molecules per cm$^2$ per second and a site density of $6.783\times10^{14}$ per cm$^2$,

$$k_a=0.1\times\frac{7.171}{6.783}=0.1057\ \mathrm{s^{-1}},\qquad k_d=10^{15}e^{-3.3/0.09479}=0.760\ \mathrm{s^{-1}}.$$

At 10 s the master equation on all 256 configurations gives a mean coverage of 0.190. Its numerical derivative gives $S_d=-0.1319$, or $\partial\langle\theta\rangle/\partial k_d=-0.174$ s. From 200,000 trajectories, equation (1) gives $S_d=-0.1341\pm0.0012$, which lies 1.9 standard errors from the reference. For adsorption the values are 0.1319 and $0.1327\pm0.0009$. The two reference sensitivities cancel, as equation (2) requires near a steady state. At 1 s they are 0.1113 and $-0.0411$, and their sum, 0.070, equals $t\,d\langle\theta\rangle/dt$.

A mean-field estimate shows where the size comes from. Neglecting correlations, the steady state obeys $2k_a(1-\theta)^2=k_d\theta$, so $\theta=0.185$. Differentiating with respect to $\ln k_d$ gives $-4k_a(1-\theta)S_d=k_d\theta+k_dS_d$, or

$$S_d=-\frac{k_d\theta}{k_d+4k_a(1-\theta)}=-\frac{0.760\times0.185}{0.760+0.345}=-0.127 .$$

A single trajectory says little. One had 8 SiO events against an integrated propensity of 9.64 and ended bare. Its score is $-1.64$, and its centred contribution is $(0-0.190)(-1.64)=+0.31$, opposite in sign to the answer. The spread per trajectory is 0.861 without centring and 0.536 with it. A standard error of 1% of $|S_d|$ thus needs $(0.536/0.00132)^2\approx1.65\times10^5$ centred trajectories. The best constant, $c^*=0.208$, lowers the spread only to 0.533.

Between 20 and 40 s the centred spread rises from 0.761 to 1.078. The variance grows by $(1.078^2-0.761^2)/20=0.029$ s$^{-1}$, as equation (7) predicts. A 4 s window holds the spread at 0.372 at both 10 and 40 s. Its price at 10 s is an error of 0.0013, about 1% of $|S_d|$. A 2 s window costs 0.0136, about 10%.

Dropping the unfinished interval turns the estimate from the same trajectories into $+0.016$, which has the wrong sign. Centring brings it to $-0.086$, still about a third too small in magnitude. Both numbers carry a sampling error of about 0.002; their exact expectations are $+0.018$ and $-0.084$.

The sensitivity also converts a barrier error into a coverage error. Since $\partial\ln k_d/\partial E=-1/k_BT$, a barrier 0.02 eV higher shifts the coverage by $0.1319\times0.02/0.0948=0.028$. Solving the model again gives 0.029.

### How far the model can be trusted

The parameters are rough values meant for the active regime, which more oxygen or a cooler surface would leave in favour of oxide growth. The margin is small: the boundary reported for silicon at 1100 K lies at a few $10^{-6}$ Torr, roughly a factor of two to three in pressure or 20 to 30 K in temperature from the conditions used, and the ring model contains no such transition. Barrier and prefactor matter strongly: an error of 0.1 eV changes $k_d$ by a factor of 2.9, too much for a linear estimate. A surface 10 K hotter, with only $k_d$ adjusted, lowers the coverage from 0.190 to 0.151. The most damaging of the assumptions examined is that oxygen atoms desorb independently. If each occupied neighbour raises the barrier by 0.1 eV, the coverage at 10 s becomes 0.359 and $S_d$ becomes $-0.214$. The steady state is then approached more slowly: by 40 s the two values are 0.364 and $-0.231$. Oxygen hopping at 101 s$^{-1}$, or a small square lattice with the same adsorption per bare site, changes $S_d$ by about 3% or less. A ring of nine sites gives the same values to the digits quoted. Oxide nucleation, moving steps and surface reconstruction are outside the model, and their effect is not sized here.

## What each derivation assumes

Both derivations need a start that is independent of $k_j$. Otherwise $g(0)\neq0$, and the term $g(0)e^{Qt}\theta$ must be added. It fades as the lattice forgets its start. Both also need $h_r$ to be free of rate constants. If one parameter $\lambda$ enters several rate constants, the chain rule gives $\partial\langle\theta\rangle/\partial\lambda=\sum_jS_j\,\partial\ln k_j/\partial\lambda$. A forward and a reverse process tied by a fixed equilibrium constant must thus be varied together, with score $M_f+M_r$. In the example SiO desorption is not the reverse of O$_2$ adsorption, so the two constants are independent.

The path derivation needs a ratio of path densities and an exchange of limits. In return it covers finite changes: for $k_d$ raised by 20%, equation (3) gives a coverage of 0.1662 from the old trajectories, against 0.1668 from the master equation. It also holds for any bounded function of the whole path that does not itself contain $k_j$, such as the time-averaged coverage, since nothing in it used the fact that $\theta$ is read at one instant. If the function does contain $k_j$, as the mean SiO desorption rate contains $k_d$, the average of its own derivative with respect to $\ln k_j$ must be added.

The master-equation derivation needs neither path densities nor a bound on $L_\delta$, but it treats an observable read at one time. In return it shows when the sensitivity is built up, and so justifies the window and gives the noise.

That noise sets the practical limit. Suppose hopping at 101 s$^{-1}$ were included and its own sensitivity wanted. For uncorrelated occupation at coverage 0.186, the ring has about $8\times2\times0.186\times0.814=2.4$ occupied–empty bonds, hence some 2400 hops in 10 s. With $\mathrm{Var}(\theta)\approx0.186\times0.814/8=0.019$, equation (7) gives a spread of about $\sqrt{0.019\times2400}\approx7$ per trajectory. The inputs are rough: adsorption in pairs raises the variance of the coverage to about 0.024, and the bare start lowers the number of hops to about 2150, but the two errors nearly cancel in the spread. Switching hopping on altogether moves the coverage by only 0.004. At 101 s$^{-1}$ that effect has almost saturated, and the master equation gives a hopping sensitivity of only about $-3\times10^{-5}$. For such a fast process the estimator remains unbiased, but its answer is buried in noise. The numerical output below lists most computed values of the silicon example; the 40 s values with attraction, the exact expectations without the last interval, and the hopping sensitivity and noise are not part of it.

## Computed results

```
O2 pressure 2.0e-06 Torr, gas 300 K
surface temperature 1100 K, kT = 0.09479 eV
sticking 0.1, SiO barrier 3.3 eV, prefactor 1e+15 1/s
silicon lattice constant 0.543 nm
O2 flux 7.171e+14 1/(cm2 s), sites 6.783e+14 1/cm2
k_ads = 0.1057 1/s per pair, k_des = 0.7597 1/s per atom
ring sites 8, time 10.0 s, trajectories 200000
mean coverage: master equation 0.18995, KMC 0.18979
trajectory 0: coverage 0.000, SiO events 8, integral 9.6425, score -1.6425
d coverage/d ln k_ads: finite difference 0.13186, KMC 0.13274 +- 0.00091
d coverage/d ln k_des: finite difference -0.13185, KMC -0.13408 +- 0.00120
d coverage/d k_des: finite difference -0.17354 s, KMC -0.17648 s
mean desorption score, KMC -0.00055
uncentred KMC estimate for k_des -0.13418
expected SiO events 10.5317, KMC score variance 10.4963
spread per trajectory: uncentred 0.8607, centred 0.5364, KMC centred 0.5379
best constant c* 0.2082 (KMC 0.2090), spread there 0.5332
centred spread at 20 s 0.7609, at 40 s 1.0777
variance growth 0.02912 1/s, law 0.02912 1/s
window 4.0 s: exact mean -0.13057, KMC -0.13222
window spread at 10 s 0.3723, at 40 s 0.3723
window bias: 2 s 0.01360, 4 s 0.00127, decay rate 1.185 1/s
k_des raised by 20%: coverage 0.16684, reweighted 0.16622
last interval left out: estimate 0.01594, centred -0.08573, mean score 0.5357
at 1.0 s, k_ads: difference 0.11133, KMC 0.11127
at 1.0 s, k_des: difference -0.04106, KMC -0.04125
at 1.0 s, sum 0.07028, t*d(mean)/dt 0.07028
barrier +0.02 eV: linear shift 0.02782, true 0.02899
surface 10 K hotter (k_des only): coverage 0.15139
hopping: barrier 2.4 eV, prefactor 1e+13 1/s, rate 101.0 1/s
with O hopping: coverage 0.18606, d/d ln k_des -0.12805
with 0.1 eV attraction: coverage 0.35935, d/d ln k_des -0.21403
ring of 9 sites: coverage 0.18995, d/d ln k_des -0.13185
3 x 3 periodic square: coverage 0.18716, d/d ln k_des -0.12911
```
